# Geometric eigenmodes in quasistatic electron energy loss

## Premises and conventions

I consider a connected, homogeneous particle in vacuum, with a smooth closed surface $S$ and a connected exterior. Its response is a local relative permittivity $\varepsilon(\omega)$ with $\mathrm{Im}\,\varepsilon>0$ for $\omega>0$. Fields are quasistatic: $\mathbf E=-\nabla\phi$, with retardation left out. The electron has charge $-e$, moves at constant velocity $v$ along $z$, and stays outside the particle. I use SI units and

$$\phi(\mathbf r,t)=\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\,\phi(\mathbf r,\omega)e^{-i\omega t}.$$

The normal $\mathbf n$ points out of the particle. The aim is to write the loss as a sum of terms in which shape and material are separated.

## 1. An equation for the surface charge

The interior is homogeneous and the source lies outside, so the induced charge sits on $S$. With density $\sigma$,

$$\phi(\mathbf r)=\phi_{\rm ext}(\mathbf r)+\oint_S\frac{\sigma(\mathbf s')}{4\pi\varepsilon_0|\mathbf r-\mathbf s'|}\,dS'.$$

I define the surface-charge operator

$$(\hat F\sigma)(\mathbf s)=-\frac1{2\pi}\oint_S\frac{\mathbf n(\mathbf s)\cdot(\mathbf s-\mathbf s')}{|\mathbf s-\mathbf s'|^3}\,\sigma(\mathbf s')\,dS'.$$

The jump relations of a single layer on a smooth surface give the one-sided normal derivatives

$$\partial_n\phi\big|_{\rm in}=\partial_n\phi_{\rm ext}+\frac{\hat F\sigma+\sigma}{2\varepsilon_0},\qquad
\partial_n\phi\big|_{\rm out}=\partial_n\phi_{\rm ext}+\frac{\hat F\sigma-\sigma}{2\varepsilon_0}.$$

Continuity of the normal displacement, $\varepsilon\,\partial_n\phi|_{\rm in}=\partial_n\phi|_{\rm out}$, becomes

$$(\varepsilon-1)\left(2\varepsilon_0\partial_n\phi_{\rm ext}+\hat F\sigma\right)=-(\varepsilon+1)\sigma.$$

Dividing by $1-\varepsilon$, which is nonzero, I get

$$\boxed{(\Lambda-\hat F)\sigma=2\varepsilon_0\,\partial_n\phi_{\rm ext},\qquad \Lambda(\omega)=\frac{1+\varepsilon}{1-\varepsilon}}$$

The material enters through $\Lambda$, while $\hat F$ contains geometry alone. If all lengths are multiplied by $\kappa$, the kernel scales as $\kappa^{-2}$ and $dS'$ as $\kappa^2$. The eigenvalues of $\hat F$ are therefore independent of both material and size.

## 2. Why the eigenvalues are real and bounded

The kernel of $\hat F$ is not symmetric in general, so I need a suitable inner product. Let $\phi_1,\phi_2$ be the potentials produced by surface charges $\sigma_1,\sigma_2$ without an external source. I take the Coulomb product

$$(\sigma_1,\sigma_2)=\oint_S\phi_1^*\sigma_2\,dS=\oint_S\oint_S\frac{\sigma_1^*(\mathbf s')\sigma_2(\mathbf s)}{4\pi\varepsilon_0|\mathbf s-\mathbf s'|}\,dS'dS .$$

Green's first identity inside the particle, with $\nabla^2\phi_2=0$, gives

$$\int_{\rm in}\nabla\phi_1^*\cdot\nabla\phi_2\,d^3r=\oint_S\phi_1^*\,\partial_n\phi_2\big|_{\rm in}\,dS=\frac{(\sigma_1,\hat F\sigma_2)+(\sigma_1,\sigma_2)}{2\varepsilon_0}.$$

The left side and $(\sigma_1,\sigma_2)$ are Hermitian forms, so $(\sigma_1,\hat F\sigma_2)$ is one too. On a smooth closed surface $\hat F$ is compact in the energy space, and the spectral theorem for compact self-adjoint operators supplies a complete orthogonal set:

$$\hat F\sigma_i=\lambda_i\sigma_i,\qquad(\sigma_i,\sigma_j)=N_i\delta_{ij},\qquad\lambda_i\ \text{real}.$$

For the bounds I put $\sigma_1=\sigma_2=\sigma_i$. The same identity outside has the opposite normal. Its surface term at infinity vanishes, because the potential falls at least as $1/r$ and its gradient at least as $1/r^2$. Hence

$$\int_{\rm in}|\nabla\phi_i|^2d^3r=\frac{1+\lambda_i}{2\varepsilon_0}N_i,\qquad
\int_{\rm out}|\nabla\phi_i|^2d^3r=\frac{1-\lambda_i}{2\varepsilon_0}N_i .$$

Their sum shows that $N_i>0$. Writing $W_{\rm in}$ and $W_{\rm out}$ for the two integrals,

$$\lambda_i=\frac{W_{\rm in}-W_{\rm out}}{W_{\rm in}+W_{\rm out}},\qquad -1\le\lambda_i\le1 .$$

The ends need separate attention.

- If $\lambda_i=1$, the exterior field vanishes. The exterior is connected and the potential tends to zero at infinity, so $\phi_i=0$ outside and on $S$. Being harmonic, it is then zero inside as well, and $\sigma_i=0$. This value is excluded.
- If $\lambda_i=-1$, the interior field vanishes. This is the equilibrium distribution of a net charge on a conductor. It belongs to the spectrum of a closed particle, but section 3 shows that an outside source does not excite it.

For $\lambda_i>-1$, Gauss's law inside requires $\oint\partial_n\phi_i|_{\rm in}dS=0$. Since this derivative is $(1+\lambda_i)\sigma_i/2\varepsilon_0$, the mode has zero net charge. The modes that can take part in the loss thus satisfy

$$-1<\lambda_i<1.$$

A sphere of radius $a$ checks the sign and normalisation. There $\mathbf n\cdot(\mathbf s-\mathbf s')=|\mathbf s-\mathbf s'|^2/2a$. By rotational symmetry I may evaluate the action on a Legendre polynomial $P_l$ at its pole. With $t=|\mathbf s-\mathbf s'|/a$,

$$\lambda_l=-\frac12\int_0^2P_l\!\left(1-\frac{t^2}{2}\right)dt=-\frac1{2l+1}.$$

The value $-1$ at $l=0$ is the net-charge mode.

## 3. Excitation of one mode

I expand $\sigma=\sum_ic_i\sigma_i$ and take the Coulomb product of the surface-charge equation with $\sigma_i$:

$$(\Lambda-\lambda_i)N_ic_i=2\varepsilon_0\oint_S\phi_i^*\,\partial_n\phi_{\rm ext}\,dS .$$

Both $\phi_i^*$ and $\phi_{\rm ext}$ are harmonic inside, so Green's second identity moves the derivative:

$$2\varepsilon_0\oint_S\phi_i^*\partial_n\phi_{\rm ext}\,dS
=2\varepsilon_0\oint_S\phi_{\rm ext}\,\partial_n\phi_i^*\big|_{\rm in}\,dS
=(1+\lambda_i)\oint_S\phi_{\rm ext}\sigma_i^*\,dS .$$

The last integral is the interaction of two charge distributions. By symmetry of the Coulomb kernel it equals $\int\rho_{\rm ext}\phi_i^*d^3r$. Therefore

$$c_i=\frac{g_i(\omega)}{N_i}\int\rho_{\rm ext}\phi_i^*\,d^3r,\qquad g_i=\frac{1+\lambda_i}{\Lambda-\lambda_i}.$$

For $\lambda_i=-1$ the numerator is zero, while $\Lambda+1=2/(1-\varepsilon)$ is not. The net-charge mode drops out.

For the other modes I insert $\Lambda$ and obtain

$$g_i=\frac{1-\varepsilon}{\varepsilon-\varepsilon_i},\qquad \boxed{\varepsilon_i=\frac{\lambda_i-1}{\lambda_i+1}}$$

The resonance condition is $\varepsilon=\varepsilon_i$, and $\varepsilon_i$ is negative. Writing $g_i=-1+(1-\varepsilon_i)/(\varepsilon-\varepsilon_i)$ also gives

$$\mathrm{Im}(-g_i)=\frac{(1-\varepsilon_i)\,\mathrm{Im}\,\varepsilon}{|\varepsilon-\varepsilon_i|^2}>0 .$$

Each mode consequently makes a nonnegative contribution to the loss.

## 4. From the induced potential to the loss

The electron follows $\mathbf r_e(t)=(\mathbf R,vt)$. Its energy loss is the negative of the work done on it by the induced field:

$$\Delta E=e\int v\,E_z^{\rm ind}(\mathbf r_e(t),t)\,dt=-e\int v\,\partial_z\phi_{\rm ind}(\mathbf r_e(t),t)\,dt .$$

I define $\tilde\phi(\mathbf R,q)=\int\phi(\mathbf R,z)e^{-iqz}dz$. Substituting $z=vt$ and integrating by parts, with the potential vanishing at both ends, I find

$$\Delta E=-e\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\,\frac{i\omega}{v}\,\tilde\phi_{\rm ind}\!\left(\mathbf R,\frac\omega v;\omega\right).$$

The potential is real in time, so the contributions at $\omega$ and $-\omega$ are complex conjugates. Their sum yields

$$\Delta E=\frac{e}{\pi v}\int_0^\infty\omega\,\mathrm{Im}\,\tilde\phi_{\rm ind}\,d\omega .$$

I define the loss probability per unit angular frequency by $\Delta E=\int_0^\infty\hbar\omega\,\Gamma\,d\omega$. Thus

$$\Gamma(\mathbf R,\omega)=\frac{e}{\pi\hbar v}\,\mathrm{Im}\,\tilde\phi_{\rm ind}\!\left(\mathbf R,\frac\omega v;\omega\right).$$

The source in frequency space is

$$\rho_{\rm ext}(\mathbf r,\omega)=-\frac ev\,\delta^2(\mathbf r_\perp-\mathbf R)\,e^{i\omega z/v},$$

and its overlap with a mode is

$$\int\rho_{\rm ext}\phi_i^*d^3r=-\frac ev\,\tilde\phi_i^*\!\left(\mathbf R,\frac\omega v\right).$$

Since $\tilde\phi_{\rm ind}=\sum_ic_i\tilde\phi_i$, the two transforms combine into a squared modulus:

$$\boxed{\Gamma(\mathbf R,\omega)=\frac{e^2}{\pi\hbar v^2}\sum_i\mathrm{Im}[-g_i(\omega)]\,\frac{|\tilde\phi_i(\mathbf R,\omega/v)|^2}{N_i}}$$

The factor $\mathrm{Im}(-g_i)$ contains the material response and the eigenvalue. The other factor in the sum contains the mode's spatial profile. Rescaling $\sigma_i$ changes $|\tilde\phi_i|^2$ and $N_i$ equally, so the result does not depend on normalisation.

## 5. Drude response

Now I choose

$$\varepsilon(\omega)=1-\frac{\omega_p^2}{\omega(\omega+i\gamma)},\qquad\gamma>0 .$$

Because $1-\varepsilon_i=2/(1+\lambda_i)$, the spectral factor becomes

$$g_i=\frac{\omega_i^2}{\omega(\omega+i\gamma)-\omega_i^2},\qquad
\boxed{\omega_i=\omega_p\sqrt{\frac{1+\lambda_i}{2}}}$$

and its lossy part is

$$\mathrm{Im}(-g_i)=\frac{\omega_i^2\gamma\omega}{(\omega^2-\omega_i^2)^2+\gamma^2\omega^2}.$$

At $\omega=\omega_i$ this equals $\omega_i/\gamma$.

## 6. The cylinder

An infinitely long cylinder is not a closed particle, so I check what carries over. Let its radius be $a$ and its axis lie along $z$. The electron runs parallel to the axis at distance $R_0>a$. A source component at $\omega>0$ varies as $e^{iqz}$ with $q=\omega/v>0$, and translation symmetry leaves this $q$ unchanged. The surface modes are

$$\sigma_m=\sigma_0e^{im\theta+iqz},\qquad m=0,\pm1,\pm2,\ldots$$

They are complete in $\theta$ by Fourier's theorem. At fixed $q$, the products in Green's identities are independent of $z$. I can use those identities on unit length, where the two end faces cancel. The radial terms at infinity vanish because the outer solutions decay exponentially.

With $x=qa$, the mode potential is

$$\phi_m=\frac{a\sigma_0}{\varepsilon_0}e^{im\theta+iqz}
\begin{cases}I_m(qr)K_m(x),&r<a,\\ I_m(x)K_m(qr),&r>a.\end{cases}$$

It is continuous at $r=a$. The Wronskian $x[I_m'(x)K_m(x)-I_m(x)K_m'(x)]=1$ gives the required field jump $\sigma_m/\varepsilon_0$. The inner normal derivative must equal $(1+\lambda_m)\sigma_m/2\varepsilon_0$, so

$$\lambda_m(x)=2x\,I_m'(x)K_m(x)-1 .$$

Combining this with the Drude relation yields

$$\boxed{\omega_m^2=\omega_p^2\,x\,I_m'(x)K_m(x)}$$

For $x>0$, $I_m$, $I_m'$ and $K_m$ are positive and $K_m'$ is negative. The Wronskian then places $xI_m'K_m$ between 0 and 1, which again gives $-1<\lambda_m<1$.

The operator itself provides an independent route. Two surface points at angular separation $\theta$ have transverse distance $D=2a\sin(\theta/2)$, and $\mathbf n\cdot(\mathbf s-\mathbf s')=D^2/2a$. The standard integral

$$\int_{-\infty}^{\infty}\frac{\cos qz}{(D^2+z^2)^{3/2}}\,dz=\frac{2q}{D}K_1(qD)$$

turns the eigenvalue into

$$\lambda_m=-\frac1\pi\int_0^\pi 2x\sin\frac\theta2\;K_1\!\left(2x\sin\frac\theta2\right)\cos m\theta\;d\theta ,$$

which I use as a numerical check on the Bessel product.

For the loss, the norm per unit length is

$$N_m'=2\pi a\,\frac{a\sigma_0^2}{\varepsilon_0}I_m(x)K_m(x),$$

and hence

$$\frac{|\phi_m(R_0)|^2}{N_m'}=\frac1{2\pi\varepsilon_0}\,\frac{I_m(x)}{K_m(x)}\,K_m^2(qR_0).$$

The induced potential along the path has the form $\Phi(\omega)e^{i\omega z/v}$ at each frequency. The force argument of section 4 therefore gives a loss per unit length with $\Phi$ in place of $\tilde\phi_{\rm ind}$. Dividing by $\hbar$ converts from angular frequency to energy $E=\hbar\omega$:

$$\boxed{\frac{d^2P}{dz\,dE}=\frac{e^2}{2\pi^2\varepsilon_0\hbar^2v^2}\sum_{m=-\infty}^{\infty}\mathrm{Im}(-g_m)\,\frac{I_m(x)}{K_m(x)}\,K_m^2(qR_0)}$$

I can also verify the mode coefficient by matching fields directly. In units of the source amplitude, let the inner potential be $B_mI_m(qr)$ and the induced outer potential $A_mK_m(qr)$. Continuity of potential and normal displacement requires

$$B_mI_m(x)=I_m(x)K_m(qR_0)+A_mK_m(x),$$

$$\varepsilon B_mI_m'(x)=I_m'(x)K_m(qR_0)+A_mK_m'(x).$$

Eliminating $B_m$ gives

$$A_m=\frac{(1-\varepsilon)I_m(x)I_m'(x)}{\varepsilon I_m'(x)K_m(x)-I_m(x)K_m'(x)}K_m(qR_0)=g_m\frac{I_m(x)}{K_m(x)}K_m(qR_0),$$

in agreement with the eigenmode result.

## 7. Numbers for a model aluminium cylinder

I represent the Al cylinder by a Drude model with an assumed plasma energy $\hbar\omega_p=$ 15 eV and an assumed damping energy $\hbar\gamma=$ 0.5 eV. The results below belong to this model. The cylinder radius is 4 nm, the electron's distance from the axis is 6 nm, and its speed is 6 × 10⁷ m/s.

The electron fixes $q=\omega/v$, so the mode frequency and the argument $x$ must be found together. With $y=\omega/\omega_p$ and $X=\omega_pa/v=$ 1.52, I solve

$$y^2=x\,I_m'(x)K_m(x),\qquad x=Xy,$$

for a root with $0<y<1$. At that root $\omega=\omega_m$ and $\mathrm{Im}(-g_m)=\omega/\gamma$. The last column contains the contribution of $m=0$ alone, or of $+m$ and $-m$ together, evaluated at the energy in the same row.

| $\lvert m\rvert$ | $x$ | $\lambda_m$ | $\varepsilon_m$ | $\hbar\omega_m$ (eV) | contribution to $d^2P/dz\,dE$ (eV⁻¹ nm⁻¹) |
|---|---|---|---|---|---|
| 0 | 0.559 | −0.729 | −6.39 | 5.52 | 0.00239 |
| 1 | 0.987 | −0.155 | −1.37 | 9.75 | 0.00168 |
| 2 | 1.05 | −0.0484 | −1.10 | 10.3 | 6.63 × 10⁻⁴ |

The three eigenvalues are negative, so these modes store more electric-field energy outside the cylinder than inside. From $m=0$ to $|m|=2$ the resonance energy rises, while the listed contribution falls.